# Margin comments: finite Larmor radius and the E × B drift

**The lines under comment.** A charge $q$ of mass $m$ gyrates with radius $\rho$ in a uniform field $\mathbf B=B\hat{\mathbf z}$ while an electric field varies as $\cos kx$ across $\mathbf B$. To first order in the electric field:

- the guiding centre drifts at $v_E J_0(k\rho)\approx v_E\,(1-k^2\rho^2/4)$;
- the average over a Maxwellian is $v_E\,e^{-b/2}$, with $b=k^2mk_BT/(q^2B^2)$;
- a density response that involves two gyro-averages carries the factor $\Gamma_0(b)=I_0(b)\,e^{-b}$.

**Conventions.** SI units; $B>0$; $\Omega=qB/m$ carries the sign of the charge; $\rho=v_\perp/|\Omega|$. The motion is non-relativistic and collisionless, and the fields are prescribed. $J_0$ is the Bessel function and $I_0$ the modified Bessel function of order zero. The symbol $v_E$ means the drift that a charge with $\rho=0$ would have at the guiding centre.

---

## Comment 1. On "the guiding centre drifts"

**Problem.** Define the guiding centre $(X,Y)$ by

$$X=x+\frac{v_y}{\Omega},\qquad Y=y-\frac{v_x}{\Omega}.$$

Find its velocity in an electric field $\mathbf E(\mathbf r)$ that lies in the $xy$ plane, without any expansion in $\rho$.

**Solution.** The equations of motion are

$$\dot v_x=\frac qm\,(E_x+v_yB),\qquad \dot v_y=\frac qm\,(E_y-v_xB).$$

Differentiate $X$ and insert the second equation. Since $q/(m\Omega)=1/B$,

$$\dot X=v_x+\frac{E_y-v_xB}{B}=\frac{E_y}{B}.$$

In the same way

$$\dot Y=v_y-\frac{E_x+v_yB}{B}=-\frac{E_x}{B}.$$

Together these are $\dot{\mathbf R}=\mathbf E(\mathbf r)\times\mathbf B/B^2$. The field is taken at the position $\mathbf r$ of the charge, not at the guiding centre $\mathbf R$. No smallness was assumed. The finite-radius correction is therefore a matter of where $\mathbf E$ is evaluated: the mean drift follows from the mean field along the orbit.

For $\mathbf E=E_x(x)\hat{\mathbf x}$ the first result gives $\dot X=0$. The guiding centre then stays at its $x$ coordinate and drifts along $y$.

---

## Comment 2. On "the average gives $J_0$"

**Problem.** Let $E_x=E_1\cos kx$. Average the drift over the undisturbed circle $x=X+\rho\sin\psi$, on which $\psi$ advances uniformly. Find the first correction for small $k\rho$, and the radius at which the drift changes sign.

**Solution.** Expand the cosine of the sum:

$$\cos(kX+k\rho\sin\psi)=\cos kX\,\cos(k\rho\sin\psi)-\sin kX\,\sin(k\rho\sin\psi).$$

The last term is odd in $\psi$ and averages to zero. The first contains the integral representation of the Bessel function,

$$\frac1{2\pi}\int_0^{2\pi}\cos(k\rho\sin\psi)\,d\psi=J_0(k\rho).$$

Hence

$$\langle\dot Y\rangle=-\frac{E_1}{B}\cos kX\;J_0(k\rho)=v_E\,J_0(k\rho).$$

The quarter in the expansion has two sources. The cosine supplies $-\tfrac12k^2\rho^2\sin^2\psi$, and the mean of $\sin^2\psi$ is $\tfrac12$. This gives $J_0(k\rho)=1-k^2\rho^2/4+\dots$

Two consequences follow.

- A field that is linear in $x$ gets no correction at this order, because the mean of $x$ over the circle is $X$. The correction begins with the curvature of the field profile, $E_x''=-k^2E_x$.
- $J_0$ passes through zero at $k\rho=$ 2.40 and is negative from there up to its second zero at $k\rho=$ 5.52. A charge with a radius in this range drifts against the direction of $v_E$.

---

## Comment 3. On "insert the undisturbed orbit"

**Problem.** The field bends the orbit over which it is averaged. Show that this changes the mean field factor by terms that vanish with the field strength, and find the order of the change for an orbit centred on a crest of the field.

**Solution.** Scale lengths by $k$ and time by $\Omega$: $u=kx$, $U=kX$, $\tau=\Omega t$. By Comment 1, $U$ is constant and $v_y=\Omega(X-x)$, so the $x$ equation becomes

$$\frac{d^2u}{d\tau^2}=\epsilon\cos u-(u-U),\qquad \epsilon=\frac{kE_1}{B\Omega}.$$

One integration gives the conserved quantity

$$\tfrac12\left(\frac{du}{d\tau}\right)^2+\tfrac12(u-U)^2-\epsilon\sin u .$$

Let the turning points be $c-s$ and $c+s$. The speed vanishes at both, which fixes

$$U=c-\epsilon\cos c\,\frac{\sin s}{s}.$$

Now write $u=c+w$ with $w=s\sin\theta$. Subtracting the conserved quantity at a turning point leaves

$$\left(\frac{du}{d\tau}\right)^2=s^2\cos^2\theta+2\epsilon\big[\cos c\,(\sin w-\sin\theta\sin s)+\sin c\,(\cos w-\cos s)\big].$$

The square bracket vanishes at $\sin\theta=\pm1$ and is analytic in $\sin\theta$. It therefore contains the factor $\cos^2\theta$ and can be written as $s^2\cos^2\theta\,h(\theta)$ with $h$ bounded. Since $du=s\cos\theta\,d\theta$, the time spent per $d\theta$ is

$$|d\tau|=\frac{d\theta}{\sqrt{1+2\epsilon h(\theta)}},$$

for $|\epsilon|$ small enough to keep the root positive. At $\epsilon=0$ the weight is uniform and the average of $\cos u$ is $\cos c\,J_0(s)$. The bent orbit changes it by terms of order $\epsilon$. The difference between $c$ and $U$ is of the same order, so the result of Comment 2 holds to first order in the field.

On a crest, $c=0$, and $h$ is odd in $\theta$ while $\cos(s\sin\theta)$ is even. The terms linear in $\epsilon$ then integrate to zero:

$$\langle\cos u\rangle=J_0(s)+O(\epsilon^2).$$

The condition used here is on $\epsilon$, the field strength, and not on $k\rho$. The full $J_0$ is meaningful at $k\rho$ of order one provided $|\epsilon|$ is small.

---

## Comment 4. On "averaging over a Maxwellian gives $e^{-b/2}$"

**Problem.** Charges that share one guiding centre have Maxwellian velocities across $\mathbf B$. Average the drift over them without integrating a Bessel function. Then decide whether inserting the root-mean-square radius into $J_0$ gives the same factor.

**Solution.** By the definition of $X$, the displacement of a charge from its guiding centre is $x-X=-v_y/\Omega$. For a Maxwellian, $v_y$ is normally distributed with variance $k_BT/m$. The displacement is then normal with variance

$$\rho_T^2=\frac{k_BT}{m\Omega^2}=\frac{mk_BT}{q^2B^2},\qquad b=k^2\rho_T^2 .$$

The mean of $\cos k(x-X)$ over a normal distribution is $e^{-k^2\rho_T^2/2}$, and the mean of $\sin k(x-X)$ is zero. So

$$\langle v_EJ_0(k\rho)\rangle=v_E\,e^{-b/2}.$$

This single Gaussian average contains both the average over gyrophase and the average over radius, because a Maxwellian is uniform in phase. Written over the radius alone it reads

$$\int_0^\infty J_0(k\rho)\,e^{-\rho^2/2\rho_T^2}\,\frac{\rho\,d\rho}{\rho_T^2}=e^{-k^2\rho_T^2/2}.$$

The radius distribution in this integral has $\langle\rho^2\rangle=2\rho_T^2$, since two velocity components contribute. The small-radius form $1-k^2\langle\rho^2\rangle/4$ is then $1-b/2$, in agreement with the exponential.

Inserting the root-mean-square radius $\sqrt2\,\rho_T$ into $J_0$ agrees to that order and no further:

$$J_0(\sqrt{2b})=1-\frac b2+\frac{b^2}{16}-\dots,\qquad e^{-b/2}=1-\frac b2+\frac{b^2}{8}-\dots$$

---

## Comment 5. On "the density response is averaged twice"

**Problem.** A static potential $\phi=\phi_1\cos ky$ is switched on in a plasma whose guiding-centre density falls linearly, $N(X)=N_0(1-X/L)$, with $L$ constant. The velocities are Maxwellian with the same temperature everywhere. To first order in $\phi_1$, find the part of the density change that grows in proportion to time, and locate the two averages.

**Solution.** The field is $E_y=k\phi_1\sin ky$. Comment 1 gives $\dot X=E_y/B$ and $\dot Y=0$.

*First average: the charge samples the field.* Over the undisturbed circle the mean drift is

$$V(Y,\rho)=\frac{k\phi_1}{B}\sin kY\;J_0(k\rho).$$

The remaining harmonics of the gyration integrate to displacements that stay bounded.

Without collisions, each orbit carries its value of the distribution function with it. The initial distribution depends on $X$ and on the speed. The speed changes by a bounded amount, since $\tfrac12mv^2+q\phi$ is conserved. A slow shift of the gyrophase has no effect, because the initial distribution does not depend on phase. The growing part thus comes from the displacement $Vt$ alone and equals $N_0Vt/L$ times the Maxwellian.

*Second average: the density is counted at the charges.* The charges found at $y$ belong to guiding centres at $Y=y-\rho\cos\psi$, with all phases equally likely. The mean of $\sin k(y-\rho\cos\psi)$ over $\psi$ is $\sin ky\,J_0(k\rho)$. This is a second factor $J_0$ with the same radius. Averaging over the radii gives

$$n_1=N_0\,\frac{k\phi_1t}{BL}\,\sin ky\;\big\langle J_0^2(k\rho)\big\rangle .$$

The guiding-centre drift needs the first average. The particle density needs both.

---

## Comment 6. On "$I_0(b)\,e^{-b}$"

**Problem.** Evaluate $\langle J_0^2(k\rho)\rangle$ over a Maxwellian. Explain why it is not the square of $e^{-b/2}$.

**Solution.** Write the square as an average over two independent phases $\psi$ and $\psi-\alpha$:

$$J_0^2(z)=\Big\langle e^{iz[\sin\psi-\sin(\psi-\alpha)]}\Big\rangle_{\psi,\alpha},\qquad \sin\psi-\sin(\psi-\alpha)=2\sin\frac\alpha2\,\cos\Big(\psi-\frac\alpha2\Big).$$

At fixed $\alpha$ the average over $\psi$ is again a Bessel function:

$$J_0^2(z)=\frac1{2\pi}\int_0^{2\pi}J_0\Big(2z\sin\frac\alpha2\Big)\,d\alpha .$$

Set $z=k\rho$ and average over the radii first. Comment 4 applies with $k$ replaced by $2k\sin(\alpha/2)$, so the integrand becomes

$$e^{-2b\sin^2(\alpha/2)}=e^{-b(1-\cos\alpha)} .$$

The remaining integral over $\alpha$ represents $I_0$:

$$\Gamma_0(b)=\langle J_0^2(k\rho)\rangle=\frac{e^{-b}}{2\pi}\int_0^{2\pi}e^{b\cos\alpha}\,d\alpha=I_0(b)\,e^{-b}.$$

Squaring the single average would give $e^{-b}$. That would treat the two radii as independent, whereas both belong to one charge. The excess $\Gamma_0(b)-e^{-b}$ is the variance of $J_0(k\rho)$ over the Maxwellian. It is positive for $b>0$, in line with $I_0(b)>1$.

For small $b$, $\Gamma_0\approx1-b$, while the drift factor is $1-b/2$. The second average doubles the leading correction.

---

## Comment 7. On using the result in a Penning gauge cell

**Problem.** In a model Penning cell the magnetic field is axial. A layer between the axis and the anode cylinder is treated as plane, with $x$ radially outward and $y$ azimuthal. The radial field is

$$E_x=-E_a+E_1\cos kx,\qquad k=\frac{2\pi}{\lambda},$$

where the uniform part points inward from the anode. All parameters are assumed: $B=$ 0.05 T, $E_a=$ 20000 V/m, $E_1=$ 5000 V/m, $\lambda=$ 3 mm, and electrons with $k_BT=$ 100 eV across $\mathbf B$, Maxwellian in the frame that moves with the uniform drift.

(a) Find $b$ and the field-strength parameter $\epsilon$.
(b) Find the azimuthal drift averaged over the electrons.
(c) Find the share of electrons whose response to the ripple is reversed because $k\rho$ lies between the first two zeros of $J_0$.
(d) Remove the ripple and apply a potential wave of amplitude $\phi_1=$ 1 V (assumed) with the same $k$ along $y$, static in the moving frame. With an assumed gradient length $L=$ 5 mm for the guiding-centre density, find the growth rate of the relative density change.

**Solution.** In a frame moving along $y$ at $E_a/B$, the field $\mathbf E+\mathbf V\times\mathbf B$ has no uniform part. The ripple alone remains, and Comments 1 to 6 apply there with $q=-e$.

**(a)** The thermal radius is $\rho_T=\sqrt{mk_BT}/(eB)=$ 0.477 mm, and $k=$ 2.09 mm⁻¹. This gives

- $b=k^2\rho_T^2=$ 0.998;
- $\epsilon=-kmE_1/(eB^2)=$ −0.0238.

The finite-radius parameter is much larger than the field-strength parameter, so the full Bessel function is needed while first order in the field is kept.

As a check, take an electron whose orbit is centred on a crest, with half-width equal to the root-mean-square radius, $s=\sqrt{2b}=$ 1.41. The undisturbed circle gives $J_0(s)=$ 0.5601. The bent orbit of Comment 3, averaged with its full weight, differs from this by a relative amount of 5.9 × 10⁻⁶. The quadratic form $1-s^2/4$ gives 0.501, which is lower.

**(b)** By Comment 4 the mean azimuthal drift is

$$\langle\dot Y\rangle=\frac{E_a}{B}-\frac{E_1}{B}\,e^{-b/2}\cos kX .$$

| Quantity | Value |
|---|---|
| uniform drift $E_a/B$ | 400 km/s |
| ripple amplitude for $\rho=0$, $E_1/B$ | 100 km/s |
| factor $e^{-b/2}$ | 0.607 |
| ripple amplitude, averaged | 60.7 km/s |
| drift at $\cos kX=1$ | 339 km/s |
| drift at $\cos kX=-1$ | 461 km/s |

The uniform part is not reduced, since it has $k=0$. The gyration weakens the velocity shear between neighbouring layers and leaves the mean rotation unchanged.

**(c)** Let $j_1$ and $j_2$ be the first two zeros of $J_0$. Integrating the radius distribution of Comment 4 between them gives the share

$$e^{-j_1^2/2b}-e^{-j_2^2/2b},$$

which is 5.51 %. These electrons drift faster than $E_a/B$ where the averaged ripple slows the rotation, and slower where it speeds the rotation up.

**(d)** By Comments 5 and 6 the amplitude of $n_1/N_0$ grows at the rate

$$\gamma=\frac{k\phi_1}{BL}\,I_0(b)\,e^{-b}.$$

The factor is $\Gamma_0=$ 0.466, and $\gamma=$ 3.91 × 10⁶ s⁻¹. For $\rho=0$ the rate would be 8.38 × 10⁶ s⁻¹. Squaring the drift factor in place of the double average would give $e^{-b}=$ 0.369, which is too small.

In this model layer the gyration thus reduces the drift ripple by $e^{-b/2}$ and the density response by the stronger factor $I_0(b)\,e^{-b}$.